\section*{Force Constant of a Si–H Stretch from Its Absorption Wavenumber}

\section*{Problem}

In a silicon-based dielectric film, a silicon atom that carries a hydrogen atom has one bond fewer with which to continue the network. Such a Si--H group has a stretching absorption, taken here at the wavenumber $\tilde\nu=2200\ \mathrm{cm^{-1}}$.

Model the group as two point masses joined by a harmonic spring and otherwise free. The masses are $m_{\mathrm H}=1.008\ \mathrm u$ and $m_{\mathrm{Si}}=28.085\ \mathrm u$.

\begin{enumerate}
\item Find the force constant $k$ of the spring.
\item By how much does $k$ change if the band lies $10\ \mathrm{cm^{-1}}$ higher?
\item What share of the vibrational kinetic energy does hydrogen carry?
\item Where does the model place the band when hydrogen is replaced by deuterium, with $m_{\mathrm D}=2.014\ \mathrm u$?
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item Write Newton's equation for each atom along the bond. The spring force depends on the difference of the two positions, so look for an equation for that difference alone.
\item The absorbed photon supplies the energy between two neighbouring vibrational levels. Relate that energy to the classical angular frequency.
\item A wavenumber counts waves per length. Convert it to $\mathrm{m^{-1}}$ before multiplying by the speed of light, and distinguish frequency from angular frequency.
\item For the energy share, use the conservation of momentum. For deuterium, ask which quantities in the formula depend on the nuclear mass.
\end{enumerate}

\section*{Full solution}

\subsection*{From two atoms to one oscillator}

Let $x_{\mathrm H}$ and $x_{\mathrm{Si}}$ be the positions along the bond, with $x_{\mathrm H}>x_{\mathrm{Si}}$, and let $r_0$ be the equilibrium length. The extension is $s=x_{\mathrm H}-x_{\mathrm{Si}}-r_0$. A stretched spring ($s>0$) pulls hydrogen back and silicon forward:
\begin{equation}
m_{\mathrm H}\ddot x_{\mathrm H}=-ks,\qquad
m_{\mathrm{Si}}\ddot x_{\mathrm{Si}}=+ks .
\end{equation}
Divide each equation by its mass and subtract the second from the first. Since $r_0$ is constant,
\begin{equation}
\ddot s=-k\left(\frac1{m_{\mathrm H}}+\frac1{m_{\mathrm{Si}}}\right)s=-\frac{k}{\mu}\,s,
\qquad
\mu=\frac{m_{\mathrm H}m_{\mathrm{Si}}}{m_{\mathrm H}+m_{\mathrm{Si}}}.
\end{equation}
This is a harmonic oscillator of mass $\mu$ with angular frequency $\omega=\sqrt{k/\mu}$.

\subsection*{From the oscillator to the absorption line}

The quantum Hamiltonian of the relative motion is $H=p^2/(2\mu)+\tfrac12\mu\omega^2s^2$, with $[s,p]=i\hbar$. Define
\begin{equation}
b=\sqrt{\frac{\mu\omega}{2\hbar}}\left(s+\frac{ip}{\mu\omega}\right).
\end{equation}
The commutator gives $[b,b^\dagger]=1$, and multiplying out $b^\dagger b$ gives
\begin{equation}
b^\dagger b=\frac{\mu\omega}{2\hbar}\left(s^2+\frac{p^2}{\mu^2\omega^2}+\frac{i}{\mu\omega}[s,p]\right)
=\frac{H}{\hbar\omega}-\frac12 .
\end{equation}
Hence $H=\hbar\omega(b^\dagger b+\tfrac12)$ and $[H,b^\dagger]=\hbar\omega\,b^\dagger$, so $b^\dagger$ raises the energy by $\hbar\omega$ and $b$ lowers it by the same amount. Because $b^\dagger b$ cannot have a negative expectation value, the lowering must end at a state with $b\psi_0=0$. The levels are therefore $\hbar\omega(v+\tfrac12)$ with $v=0,1,2,\dots$

If the bond dipole varies linearly with $s$, light couples neighbouring levels, because $s$ is proportional to $b+b^\dagger$. The photon energy is then
\begin{equation}
hc\tilde\nu=\hbar\omega
\quad\Longrightarrow\quad
\omega=\frac{h}{\hbar}\,c\tilde\nu=2\pi c\tilde\nu .
\end{equation}
Combining this with $k=\mu\omega^2$ yields
\begin{equation}
k=\mu\,(2\pi c\tilde\nu)^2 .
\label{eq:k}
\end{equation}

\subsection*{Question 1: the force constant}

The reduced mass is
\begin{equation}
\mu=\frac{1.008\times28.085}{1.008+28.085}\ \mathrm u=0.9731\ \mathrm u
=1.6158\times10^{-27}\ \mathrm{kg}.
\end{equation}
With $\tilde\nu=2.200\times10^{5}\ \mathrm{m^{-1}}$,
\begin{equation}
\omega=2\pi\,(2.9979\times10^{8}\ \mathrm{m/s})(2.200\times10^{5}\ \mathrm{m^{-1}})
=4.1440\times10^{14}\ \mathrm{rad/s}.
\end{equation}
Equation~\eqref{eq:k} then gives
\begin{equation}
k=(1.6158\times10^{-27}\ \mathrm{kg})(4.1440\times10^{14}\ \mathrm{s^{-1}})^2
=277.5\ \mathrm{N/m},
\end{equation}
where $\mathrm{kg\,s^{-2}}=\mathrm{N/m}$. In atomic units this is $0.178$ hartree/bohr$^2$.

Two tests support the chain of steps. With this $k$, the force matrix of the two free atoms has a stretching mode at $2200\ \mathrm{cm^{-1}}$, and a numerical solution of the Schr\"odinger equation places the lowest transition at the same wavenumber. The values are in the numerical output.

\subsection*{Question 2: sensitivity to the band position}

At fixed $\mu$, $k$ is proportional to $\tilde\nu^2$. For a shift $\delta$,
\begin{equation}
\Delta k=k\,\frac{(\tilde\nu+\delta)^2-\tilde\nu^2}{\tilde\nu^2}
=k\left(\frac{2\delta}{\tilde\nu}+\frac{\delta^2}{\tilde\nu^2}\right).
\end{equation}
For $\delta=10\ \mathrm{cm^{-1}}$ the first term dominates and $\Delta k=2.5\ \mathrm{N/m}$. The relative change of $k$ is about twice that of the wavenumber, so a band position known to $10\ \mathrm{cm^{-1}}$ does not justify decimals in $k$.

\subsection*{Question 3: which atom moves}

Adding the two Newton equations shows that the total momentum is constant. In the frame where it vanishes, $\dot x_{\mathrm{Si}}=-(m_{\mathrm H}/m_{\mathrm{Si}})\,\dot x_{\mathrm H}$. The kinetic energies obey
\begin{equation}
\frac{T_{\mathrm{Si}}}{T_{\mathrm H}}
=\frac{m_{\mathrm{Si}}}{m_{\mathrm H}}\left(\frac{m_{\mathrm H}}{m_{\mathrm{Si}}}\right)^2
=\frac{m_{\mathrm H}}{m_{\mathrm{Si}}},
\end{equation}
and therefore
\begin{equation}
\frac{T_{\mathrm H}}{T_{\mathrm H}+T_{\mathrm{Si}}}
=\frac{1}{1+m_{\mathrm H}/m_{\mathrm{Si}}}
=\frac{m_{\mathrm{Si}}}{m_{\mathrm H}+m_{\mathrm{Si}}}=96.5\,\%.
\end{equation}
The displacement of hydrogen is about 28 times that of silicon. This is why $\mu$ lies close to $m_{\mathrm H}$.

\subsection*{Question 4: deuterium}

In the Born--Oppenheimer approximation the bond potential does not depend on the nuclear masses, so the constant $k$ of a harmonic spring is unchanged. From $\tilde\nu=\sqrt{k/\mu}/(2\pi c)$,
\begin{equation}
\tilde\nu_{\mathrm D}=\tilde\nu\sqrt{\frac{\mu}{\mu_{\mathrm D}}}
=2200\ \mathrm{cm^{-1}}\sqrt{\frac{0.9731}{1.8792}}
=1583\ \mathrm{cm^{-1}}.
\end{equation}
This harmonic prediction can be compared with a deuterated sample, but anharmonicity shifts it: the Morse bond of Variation 2 places the band $14\ \mathrm{cm^{-1}}$ higher. Agreement to within a shift of this size would support the assignment of the band to a motion dominated by hydrogen, but it would not test the value of $k$, which cancels from the ratio.

\section*{Variation 1: silicon bound to the network}

\textit{Silicon is not free in a film. Tie it to a rigid wall by a spring $K=300\ \mathrm{N/m}$, a round value chosen to be comparable with $k$. What force constant does the same band now imply?}

Let $u_{\mathrm H}$ and $u_{\mathrm{Si}}$ be displacements from equilibrium. The equations of motion are
\begin{align}
m_{\mathrm H}\ddot u_{\mathrm H}&=-k(u_{\mathrm H}-u_{\mathrm{Si}}),\\
m_{\mathrm{Si}}\ddot u_{\mathrm{Si}}&=k(u_{\mathrm H}-u_{\mathrm{Si}})-Ku_{\mathrm{Si}} .
\end{align}
Insert $u_j=A_j\cos\omega t$ and abbreviate $I_{\mathrm H}=m_{\mathrm H}\omega^2$ and $I_{\mathrm{Si}}=m_{\mathrm{Si}}\omega^2$:
\begin{equation}
(k-I_{\mathrm H})A_{\mathrm H}=kA_{\mathrm{Si}},\qquad
(k+K-I_{\mathrm{Si}})A_{\mathrm{Si}}=kA_{\mathrm H}.
\end{equation}
If one amplitude vanished, so would the other. Both are therefore nonzero, and multiplying the equations gives
\begin{equation}
(k-I_{\mathrm H})(k+K-I_{\mathrm{Si}})=k^2 .
\end{equation}
On expansion $k^2$ cancels, leaving $k(K-I_{\mathrm{Si}}-I_{\mathrm H})=I_{\mathrm H}(K-I_{\mathrm{Si}})$, or
\begin{equation}
k=I_{\mathrm H}\,\frac{I_{\mathrm{Si}}-K}{I_{\mathrm{Si}}+I_{\mathrm H}-K}.
\end{equation}
For $K=0$ this reduces to $\mu\omega^2$, as it must. With $I_{\mathrm H}=287.45\ \mathrm{N/m}$ and $I_{\mathrm{Si}}=8009\ \mathrm{N/m}$,
\begin{equation}
k=287.45\times\frac{8009-300}{8009+287.45-300}\ \mathrm{N/m}=277.1\ \mathrm{N/m},
\end{equation}
which is $0.13\,\%$ below the free-diatomic value. The wall spring supplies a little of the restoring force, so the bond needs slightly less. The effect is small for two reasons. To first order in $K$, the formula gives the relative change
\begin{equation}
\frac{\Delta k}{k}\approx-\frac{K}{I_{\mathrm{Si}}}\,\frac{m_{\mathrm H}}{m_{\mathrm H}+m_{\mathrm{Si}}} .
\end{equation}
The first factor is about $4\,\%$, because at this frequency silicon responds mainly through its inertia. The second is about $3\,\%$, because silicon takes little part in the motion.

The opposite limit, $K\to\infty$, clamps silicon and gives $k=I_{\mathrm H}$, about $287\ \mathrm{N/m}$, which is larger than the free value. The two limits are not joined by a steady rise. From the first amplitude equation, $A_{\mathrm{Si}}/A_{\mathrm H}=(k-I_{\mathrm H})/k$. For $K<I_{\mathrm{Si}}$, $k<I_{\mathrm H}$ and the atoms move in opposite directions. For $K>I_{\mathrm{Si}}+I_{\mathrm H}$, $k>I_{\mathrm H}$ and they move in the same direction. Between these ranges no positive $k$ reproduces the band. A film with $K$ of a few hundred N/m belongs to the first range, where free recoil is the better starting point.

The rigid wall leaves out bond bending and the motion of the neighbouring atoms. The diatomic picture would fail if a network vibration lay close to the stretch and coupled to it.

\section*{Variation 2: an anharmonic bond}

\textit{Replace the spring by the Morse potential $V=D(1-e^{-as})^2$, keep the band at $2200\ \mathrm{cm^{-1}}$, and find the curvature $k_e$ at the minimum. Use the chosen anharmonicity $X=35\ \mathrm{cm^{-1}}$, defined by $hcX=\hbar^2a^2/(2\mu)$.}

For small $s$, $V\approx Da^2s^2$. Comparison with $\tfrac12k_es^2$ gives $k_e=2Da^2$ and the harmonic frequency $\omega_e=\sqrt{k_e/\mu}=a\sqrt{2D/\mu}$.

For the levels, set
\begin{equation}
\lambda=\frac{\sqrt{2\mu D}}{a\hbar},\qquad z=2\lambda e^{-as},\qquad
q^2=\frac{2\mu(D-E)}{a^2\hbar^2}.
\end{equation}
Since $dz/ds=-az$, the second derivative becomes $\psi''=a^2(z\,d/dz)^2\psi$. With $V=D(1-z/2\lambda)^2$ the Schr\"odinger equation reads
\begin{equation}
\left(z\frac{d}{dz}\right)^2\psi=\left(q^2-\lambda z+\frac{z^2}{4}\right)\psi .
\end{equation}
Put $\psi=z^qe^{-z/2}f(z)$. The left side is $z^qe^{-z/2}$ times
\begin{equation}
\left(q-\frac z2\right)^2f-\frac z2f+(2q-z)zf'+zf'+z^2f'' .
\end{equation}
The terms $q^2f$ and $z^2f/4$ cancel against the right side. Dividing the rest by $z$ gives
\begin{equation}
zf''+(2q+1-z)f'+\left(\lambda-q-\tfrac12\right)f=0 .
\end{equation}
The choice $f=1$ requires $q_0=\lambda-\tfrac12$. The choice $f=z-C$ requires $\lambda-q-\tfrac12=1$ from the terms in $z$, so $q_1=\lambda-\tfrac32$, and $C=2q_1+1$ from the constant terms. For $\lambda>\tfrac32$ both functions decay on both sides. They have zero nodes and one node, so they are the two lowest states.

With $E=D-hcX\,q^2$,
\begin{equation}
E_1-E_0=hcX(q_0-q_1)(q_0+q_1)=hcX(2\lambda-2).
\end{equation}
Here $2\lambda hcX=\hbar^2a^2\lambda/\mu=\hbar a\sqrt{2D/\mu}=\hbar\omega_e$. Dividing by $hc$, with $\tilde\nu_e=\omega_e/(2\pi c)$,
\begin{equation}
\tilde\nu=\tilde\nu_e-2X
\quad\Longrightarrow\quad
\tilde\nu_e=(2200+70)\ \mathrm{cm^{-1}}=2270\ \mathrm{cm^{-1}}.
\end{equation}
The condition on $\lambda$ holds, since $\lambda=\tilde\nu_e/(2X)=2270/70$. The curvature follows from the ratio of squared wavenumbers:
\begin{equation}
k_e=k\left(\frac{\tilde\nu_e}{\tilde\nu}\right)^2
=277.5\left(\frac{2270}{2200}\right)^2\ \mathrm{N/m}=295\ \mathrm{N/m}.
\end{equation}

This is $6.5\,\%$ above the harmonic result. For the parameters chosen here, anharmonicity matters far more than the attachment to the wall. The value from Question 1 is thus an effective constant that reproduces the observed transition. Since $k_e/k=(1+2X/\tilde\nu)^2$, it approaches the curvature of the Morse potential only as $X/\tilde\nu\to0$, and a force constant calculated as a second derivative of the energy should be compared with $k_e$.

The same bond corrects the deuterium band of Question 4. With $D$ and $a$ unchanged, $\tilde\nu_e$ scales as $\mu^{-1/2}$ and $X$ as $\mu^{-1}$, so
\begin{equation}
\tilde\nu_{\mathrm D}=\tilde\nu_e\sqrt{\frac{\mu}{\mu_{\mathrm D}}}-2X\,\frac{\mu}{\mu_{\mathrm D}}
=(1633.5-36.2)\ \mathrm{cm^{-1}}\approx1597\ \mathrm{cm^{-1}},
\end{equation}
compared with $1583\ \mathrm{cm^{-1}}$ for the harmonic spring. The heavier atom stays closer to the minimum, so anharmonicity lowers its band less.

\section*{Calculated quantities}
\begin{verbatim}
Input Si-H wavenumber: 2200 cm^-1
Input mass of H: 1.008 u
Input mass of D: 2.014 u
Input mass of Si: 28.085 u
Atomic mass unit: 1.660539e-27 kg
Speed of light: 299792458 m/s
Reduced mass of Si-H: 0.97308 u
Reduced mass of Si-H in SI: 1.61583e-27 kg
Angular frequency: 4.14403e+14 rad/s
Force constant k: 277.49 N/m
Force constant k: 0.1782 hartree/bohr^2
Stretch from two-atom force matrix: 2200.000 cm^-1
Harmonic line from grid Hamiltonian: 2200.000 cm^-1
Hydrogen share of kinetic energy: 96.54 percent
H to Si displacement ratio: 27.86 (no unit)
Chosen wavenumber increase: 10 cm^-1
Resulting increase of k: 2.53 N/m
Reduced mass of Si-D: 1.87924 u
Predicted harmonic Si-D wavenumber: 1583.1 cm^-1
Chosen wall spring K: 300 N/m
Silicon inertia term m_Si omega^2: 8009 N/m
k inferred with wall spring: 277.11 N/m
Change of k due to wall: -0.13 percent
Line shift by wall at fixed k: 1.48 cm^-1
k inferred with Si clamped: 287.45 N/m
Chosen anharmonicity X: 35 cm^-1
Harmonic wavenumber nu_e of Morse bond: 2270 cm^-1
Morse range parameter a: 0.7522 bohr^-1
Morse depth D: 0.1677 hartree
Morse fundamental from grid: 2200.000 cm^-1
Curvature k_e of Morse bond: 295.43 N/m
Excess of k_e over k: 6.46 percent
\end{verbatim}
